**Question**

I am computing the slope of the graphene bands at the K point with hybrid functionals, as a finite difference between K and the nearest mesh point. With PBE0 the slope keeps growing as I refine the k-mesh, by what looks like the same amount at each doubling. With HSE06 it settles. I tried to understand this on a bare Dirac cone, $H_0=\hbar v_0\,\boldsymbol\sigma\cdot\mathbf k$ with a momentum cutoff $\Lambda$, but I am stuck on the exchange integral, which is singular at $\mathbf q=\mathbf k$ and seems to diverge at large $q$ as well. What is the exchange correction to the velocity for the bare $1/r$ interaction, with its coefficient and constant? What does $\mathrm{erfc}(\omega r)/r$ do to it at small $k$, and what sets the value it settles to?

**Answer**

I use Gaussian units ($e^2\to e^2/4\pi\varepsilon_0$ in SI), vacuum, an undoped sheet at $T=0$, and Hartree–Fock exchange. Momenta are measured from the Dirac point, and states are kept in the disc $q<\Lambda$. The interaction acts between point charges in the plane and does not depend on the sublattice. Exchange with the other valley involves a momentum transfer of order the inverse lattice constant and is dropped in the cone model; a lattice calculation below restores it.

### The self-energy

The Fock operator is $-v(\mathbf r-\mathbf r')\rho(\mathbf r,\mathbf r')$, with $\rho$ the density matrix of electrons of the same spin. A product in real space is a convolution in momentum space, so no spin or valley degeneracy appears and

$$\hat\Sigma(\mathbf k)=-\int_{q<\Lambda}\frac{d^2q}{(2\pi)^2}\,V(|\mathbf k-\mathbf q|)\,P(\mathbf q),\qquad P(\mathbf q)=\tfrac12(1-\boldsymbol\sigma\cdot\hat{\mathbf q}).$$

$P$ projects on the filled band, where $\boldsymbol\sigma\cdot\hat{\mathbf q}=-1$. Let $\theta$ be the angle of $\mathbf q$ from $\mathbf k$. The component of $\hat{\mathbf q}$ perpendicular to $\mathbf k$ is odd in $\theta$ while $V$ is even, so it drops out:

$$\hat\Sigma=\Sigma_0(k)+\boldsymbol\sigma\cdot\hat{\mathbf k}\,\Sigma(k),\qquad \Sigma(k)=+\frac12\int\frac{d^2q}{(2\pi)^2}V(|\mathbf k-\mathbf q|)\cos\theta .$$

The plus sign is the product of the minus of exchange and the minus in $P$. For a decreasing $V$ the states at $\cos\theta>0$ lie closer to $\mathbf k$ and weigh more, so $\Sigma>0$: the bands become $\Sigma_0\pm(\hbar v_0k+\Sigma)$ and the cone steepens. $\Sigma_0=-\frac12\int V\,d^2q/(2\pi)^2$ moves both bands together and cancels from the gap, so I define velocities from half the gap. Since $\hat\Sigma$ commutes with $H_0$, the eigenvectors and $P$ are unchanged, and the one-shot result is a self-consistent solution of this model. Whether a gapped, symmetry-broken solution lies lower is a separate question.

Write $V(p)=2\pi e^2W(p)/p$ and $\Sigma=\frac{e^2k}{4}S(k)$. Two velocities must be kept apart. The finite difference from K gives $\delta v_{\rm ph}=\Sigma/\hbar k=\frac{e^2}{4\hbar}S$; the local slope is $\delta v_g=\frac{e^2}{4\hbar}\,d(kS)/dk$.

Both kernels follow from $1/r=\frac{2}{\sqrt\pi}\int_0^\infty e^{-s^2r^2}ds$, whose part $s>\omega$ is $\mathrm{erfc}(\omega r)/r$. The two-dimensional transform of $e^{-s^2r^2}$ is $(\pi/s^2)e^{-p^2/4s^2}$. With $u=p/2s$, $ds/s^2=-2\,du/p$:

$$V_{\rm SR}(p)=2\sqrt\pi e^2\int_\omega^\infty\frac{ds}{s^2}e^{-p^2/4s^2}=\frac{4\sqrt\pi e^2}{p}\int_0^{p/2\omega}e^{-u^2}du=\frac{2\pi e^2}{p}\,\mathrm{erf}\frac{p}{2\omega}.$$

Letting $\omega\to0$ gives the bare $W=1$, and the long-range remainder $\mathrm{erf}(\omega r)/r$ has $W_{\rm LR}=\mathrm{erfc}(p/2\omega)$. $S$ is linear in $W$, so $S_{\rm bare}=S_{\rm SR}+S_{\rm LR}$.

### Bare exchange: the logarithm

For $W=1$, $S=\frac{1}{\pi k}\int_0^\Lambda q\,A(q)\,dq$ with $A=\int_0^{2\pi}\cos\theta\,d\theta/|\mathbf k-\mathbf q|$. The singularity at $\mathbf q=\mathbf k$ is $1/p$ against the area element $p\,dp$ and is integrable. For a shell $q>k$ put $x=k/q$ and factor

$$\frac1{|\mathbf k-\mathbf q|}=\frac1q(1-xe^{i\theta})^{-1/2}(1-xe^{-i\theta})^{-1/2},\qquad(1-z)^{-1/2}=\sum_m a_mz^m,\quad a_m=\frac{(1/2)_m}{m!},$$

where $(b)_m=b(b+1)\cdots(b+m-1)$. The coefficient of $e^{\pm i\theta}$ in the product is $\sum_na_na_{n+1}x^{2n+1}$, and integrating against $\cos\theta$ multiplies it by $2\pi$. With $(1/2)_{n+1}=\frac12(3/2)_n$,

$$A(q)=\frac{\pi}{q}\sum_{n\ge0}c_n\Big(\frac kq\Big)^{2n+1},\qquad c_n=\frac{(1/2)_n(3/2)_n}{n!\,(n+1)!},\quad c_0=1,\ c_1=\tfrac38 .$$

Raising the cutoff adds such a shell: $\partial S/\partial\Lambda=\Lambda A(\Lambda)/\pi k=\sum_nc_nk^{2n}/\Lambda^{2n+1}$. $S$ is dimensionless and depends on $k/\Lambda$ alone, so integration leaves one pure number $C$ open. For $k<\Lambda$,

$$S_{\rm bare}=\ln\frac\Lambda k+C-\sum_{n\ge1}\frac{c_n}{2n}\Big(\frac k\Lambda\Big)^{2n}.$$

To logarithmic accuracy $\delta v=\frac{e^2}{4\hbar}\ln(\Lambda/k)$. The $\frac14$ is the $\frac12$ of the projector, times $2\pi/(2\pi)^2$ from kernel and measure, times $\int\cos^2\theta\,d\theta=\pi$. Every octave of $q$ between $k$ and $\Lambda$ contributes equally, which is why both ends matter: $\Sigma\sim k\ln(1/k)$ still vanishes at K, but its slope does not stay finite. The constant $C$ collects the region $q\sim k$ and the shape of the cutoff. It comes out of the screened problem.

### Screened exchange at $k\to0$

$\mathrm{erf}(y)/y$ is a power series in $y^2$, so $V_{\rm SR}$ is an entire function of $|\mathbf k-\mathbf q|^2$ and may be expanded in $k$ under the integral. To first order $|\mathbf k-\mathbf q|=q-k\cos\theta$ and $V=V(q)-k\cos\theta\,V'(q)$. The first term dies against $\cos\theta$; the second gives $\pi$:

$$\Sigma=\frac{k}{8\pi}\int_0^\Lambda(-qV')\,dq=\frac{k}{8\pi}\Big[\int_0^\Lambda V\,dq-\Lambda V(\Lambda)\Big],$$

by parts, with $qV\to0$ at $q=0$. Dividing by $e^2k/4$,

$$S(0)=\int_0^\Lambda\frac{W(q)}{q}\,dq-W(\Lambda).$$

This is the criterion for saturation. For $W=1$ the integral diverges at small $q$, which is the logarithm again. When $V(0)$ is finite, $W\propto q$ and it converges. The erfc form is not essential. If $V$ has a finite value and a bounded slope at the origin, the region $q\lesssim k$, where the expansion may fail, has area $\sim k^2$ and sees a variation $\sim kV'$, so its share of $S$ vanishes as $k^2$. For $V=2\pi e^2/(p+\kappa)$ the formula gives $\ln(1+\Lambda/\kappa)-\Lambda/(\Lambda+\kappa)$, which the program tests against quadrature.

For erfc, with $X=\Lambda/2\omega$, $S_{\rm SR}(0)=\int_0^X\mathrm{erf}(x)\,dx/x-\mathrm{erf}X$. By parts, $\int_0^X\mathrm{erf}(x)\,dx/x=\ln X\,\mathrm{erf}X-\frac2{\sqrt\pi}\int_0^X\ln x\,e^{-x^2}dx$. Differentiating $\int_0^\infty x^{s-1}e^{-x^2}dx=\frac12\Gamma(s/2)$ at $s=1$ gives $\int_0^\infty\ln x\,e^{-x^2}dx=\frac{\sqrt\pi}4\psi(\frac12)$. The duplication formula $\psi(2z)=\ln2+\frac12[\psi(z)+\psi(z+\frac12)]$ at $z=\frac12$, with $\psi(1)=-\gamma$, gives $\psi(\frac12)=-\gamma-2\ln2$. So the integral approaches $\ln 2X+\gamma/2$ as $X\to\infty$. Subtracting $\int_X^{X'}(1-\mathrm{erfc}\,x)\,dx/x$ from its value at a large $X'$ restores finite $X$:

$$\int_0^X\frac{\mathrm{erf}\,x}{x}dx=\ln2X+\frac\gamma2+\int_X^\infty\frac{\mathrm{erfc}\,x}{x}dx,$$

$$S_{\rm SR}(0)=\ln\frac\Lambda\omega+\frac\gamma2-1+\Big[\mathrm{erfc}X+\int_X^\infty\frac{\mathrm{erfc}\,x}x\,dx\Big].$$

The bracket falls like a Gaussian in $X$. The screening has replaced $k$ by $\omega$ as the lower end of the logarithm. It has not touched the upper end: $W_{\rm SR}\to1$ for $q\gg\omega$, and the saturated velocity depends on $\Lambda$ as strongly as the bare one does.

### The long-range part, which needs no cutoff

Insert $V(|\mathbf k-\mathbf q|)=\int d^2r\,v(r)e^{i(\mathbf k-\mathbf q)\cdot\mathbf r}$, with $\phi$ the angle of $\mathbf r$ from $\mathbf k$. From $e^{iz\cos\alpha}=\sum_mi^mJ_m(z)e^{im\alpha}$, the $\theta$ integral is $\int\cos\theta\,e^{-iqr\cos(\theta-\phi)}d\theta=-2\pi iJ_1(qr)\cos\phi$, and the $\phi$ integral is $\int\cos\phi\,e^{ikr\cos\phi}d\phi=2\pi iJ_1(kr)$. Their product $4\pi^2J_1J_1$ cancels the $(2\pi)^2$:

$$\Sigma=\frac12\int_0^\infty r\,dr\,v(r)J_1(kr)\,g(r),\qquad g(r)=\int q\,dq\,J_1(qr).$$

$V_{\rm LR}$ confines $\mathbf q$ to within a few $\omega$ of $\mathbf k$, so the sharp cutoff can be traded for $e^{-\eta q}$ with $\eta\to0$ at a cost of order $\mathrm{erfc}[(\Lambda-k)/2\omega]$. The Laplace transform is $\int_0^\infty e^{-\eta q}J_0(qr)dq=\frac1{2\pi}\int_0^{2\pi}\frac{d\alpha}{\eta-ir\cos\alpha}=(r^2+\eta^2)^{-1/2}$. Applying $-\partial_r$, with $J_0'=-J_1$, gives $g=r/(r^2+\eta^2)^{3/2}\to1/r^2$. The density matrix of the undoped cone decays as this power law, and $v\,g\,J_1\,r\,dr\approx\frac{e^2k}{2}\,dr/r$ for $kr\ll1$ is the logarithm in real space. Hence

$$S_{\rm LR}=\frac2k\int_0^\infty\mathrm{erf}(\omega r)\,J_1(kr)\,\frac{dr}{r^2}.$$

Write $\mathrm{erf}=1-\mathrm{erfc}$ and start both pieces at $r=\epsilon\to0$.

First piece. From $J_1'=J_0-J_1/x$ follows $(J_1/x)'=J_0/x-2J_1/x^2$. Integrating from $\epsilon$ to $\infty$, with $J_1(\epsilon)/\epsilon\to\frac12$, gives $\int_\epsilon^\infty J_1dx/x^2=\frac12\big[\int_\epsilon^\infty J_0\,dx/x+\frac12\big]$. Using $1/x=\int_0^\infty e^{-\eta x}d\eta$ and the Laplace transform above,

$$\int_0^\infty\frac{J_0-e^{-x}}xdx=\int_0^\infty\Big[\frac1{\sqrt{1+\eta^2}}-\frac1{1+\eta}\Big]d\eta=\big[\mathrm{arsinh}\,\eta-\ln(1+\eta)\big]_0^\infty=\ln2,$$

and $\int_\epsilon^\infty e^{-x}dx/x\to-\ln\epsilon-\gamma$. So $\int_\epsilon^\infty J_1dx/x^2=-\frac12\ln\epsilon+\frac12(\ln2-\gamma+\frac12)$; quadrature gives $0.30797$ for the constant. With $x=kr$ the first piece is twice this at argument $k\epsilon$: $-\ln k\epsilon+\ln2-\gamma+\frac12$.

Second piece. The Gaussian decay of erfc allows the series $J_1(x)=\sum_n(-1)^n(x/2)^{2n+1}/n!(n+1)!$ term by term. The $n=0$ term is $\int_\epsilon^\infty\mathrm{erfc}(\omega r)dr/r$; writing erfc as $1-\mathrm{erf}$ up to a large $X$ and using the result above, it equals $\ln X-\ln\omega\epsilon-\ln2X-\frac\gamma2=-\ln\omega\epsilon-\ln2-\frac\gamma2$. For $n\ge1$, by parts,

$$\int_0^\infty r^{2n-1}\mathrm{erfc}(\omega r)dr=\frac1{2n}\frac{2\omega}{\sqrt\pi}\int_0^\infty r^{2n}e^{-\omega^2r^2}dr=\frac{\Gamma(n+\frac12)}{2n\sqrt\pi\,\omega^{2n}}=\frac{(1/2)_n}{2n\,\omega^{2n}} .$$

The prefactor is $\frac2k(-1)^n(k/2)^{2n+1}/n!(n+1)!$. Subtracting the second piece from the first, $\ln\epsilon$ cancels:

$$S_{\rm LR}=\ln\frac{4\omega}k+\frac12-\frac\gamma2-\sum_{n\ge1}d_n\Big(\frac k\omega\Big)^{2n},\qquad d_n=\frac{(-1)^n(1/2)_n}{4^n\,n!\,(n+1)!\,2n},\quad d_1=-\frac1{32}.$$

The whole infrared logarithm sits in the part that HSE06 discards.

### The constant, and the approach to saturation

$C$ cannot depend on $\omega$, so evaluate $S_{\rm bare}-S_{\rm LR}=S_{\rm SR}$ for $k\ll\omega\ll\Lambda$:

$$\ln\frac\Lambda k+C-\ln\frac{4\omega}k-\frac12+\frac\gamma2=\ln\frac\Lambda\omega+\frac\gamma2-1\quad\Rightarrow\quad C=2\ln2-\frac12 .$$

Direct quadrature of the bare integral at $k=10^{-3}\Lambda$ gives $0.88629$. Since $d(k\ln k)/dk=\ln k+1$ and $d(k^{2n+1})/dk=(2n+1)k^{2n}$,

$$\delta v_{\rm ph}^{\rm bare}=\frac{e^2}{4\hbar}\Big[\ln\frac{4\Lambda}k-\frac12-\frac{3k^2}{16\Lambda^2}-\dots\Big],\qquad\delta v_g^{\rm bare}=\frac{e^2}{4\hbar}\Big[\ln\frac{4\Lambda}k-\frac32-\frac{9k^2}{16\Lambda^2}-\dots\Big].$$

The constants belong to the sharp disc. In the difference $S_{\rm bare}-S_{\rm LR}$ the $\ln k$ cancels, and up to the Gaussian-small terms

$$S_{\rm SR}(k)=\ln\frac\Lambda\omega+\frac\gamma2-1-\frac{k^2}{32\omega^2}-\frac{3k^2}{16\Lambda^2}+O(k^4).$$

The $k^2$ terms are tripled in the group velocity, and phase and group velocity share the same limit at $k=0$.

For $\omega\ll k$, with $\Lambda-k$ several $\omega$ as well, put $\mathbf q=\mathbf k+\mathbf p$ with small $p$. Then $\cos\theta=1-p_\perp^2/2k^2+O(p^3)$, whose angular average is $1-p^2/4k^2$. The moments of $V_{\rm LR}$ come from $v_{\rm LR}(r)=\frac{2e^2\omega}{\sqrt\pi}(1-\omega^2r^2/3+\dots)$: the zeroth is $v_{\rm LR}(0)$, and the second is $-\nabla^2v_{\rm LR}(0)=\frac43\omega^2v_{\rm LR}(0)$, because $\nabla^2r^2=4$ in the plane. So

$$\Sigma_{\rm LR}\simeq\frac{e^2\omega}{\sqrt\pi}\Big(1-\frac{\omega^2}{3k^2}\Big).$$

To leading order this is a constant. Screening then narrows the half gap rigidly by $e^2\omega/\sqrt\pi$, and the screened group velocity rejoins the bare curve with a difference of order $(e^2/\hbar)(\omega/k)^3$.

### Hybrids and limits of validity

Because $P$ is unchanged, a hybrid with exchange fraction $\frac14$ multiplies $\Sigma$ by $\frac14$ in this model: bare for PBE0, short-range for HSE06. The semilocal part is a local periodic potential that respects the lattice symmetry, and I count its effect in $v_0$. So $\delta v$ is not the difference between a hybrid and a PBE calculation, since $v_0$ need not be the same in the two.

A dielectric background replaces $e^2$ by $e^2/\varepsilon$. Doping also cuts the logarithm: with both bands filled for $q<k_F$, $P=1$ there, the $\boldsymbol\sigma$ term loses that region, and for $k\ll k_F$ the slope integral runs from $k_F$, with $-qV'=2\pi e^2/q$, giving $S(0)=\ln(\Lambda/k_F)$. Everything here is first order in the interaction, with no correlation. The saturation at scale $\omega$ is a property of the chosen kernel and says nothing about whether the measured velocity saturates.

### Numbers on the cone

Take the round cutoff $\Lambda=1$ Å$^{-1}$ and the HSE06 value $\omega=0.11$ bohr$^{-1}=0.2079$ Å$^{-1}$, so $X=2.405$. The unit is $e^2/4\hbar=5.469\times10^5$ m/s, that is $e^2/4=3.600$ eV Å, to be set against a measured velocity of roughly $1\times10^6$ m/s.

The saturated factor is $1.57084+0.28861-1=0.85945$ from the asymptotic form and $0.86017$ from the integral. The difference $0.0007$ is the bracket, dominated by $\mathrm{erfc}X=6.7\times10^{-4}$. Then $\delta v=0.860\times5.469\times10^5=4.70\times10^5$ m/s for full short-range exchange and $1.18\times10^5$ m/s for HSE06.

| $k$ (Å$^{-1}$) | $S_{\rm bare}$ | $S_{\rm SR}$ | $\delta v_g$ PBE0 (m/s) | $\delta v_g$ HSE06 (m/s) |
|---|---|---|---|---|
| 0.001 | 7.794 | 0.8602 | $9.29\times10^5$ | $1.18\times10^5$ |
| 0.01 | 5.491 | 0.8601 | $6.14\times10^5$ | $1.18\times10^5$ |
| 0.1 | 3.187 | 0.8513 | $2.99\times10^5$ | $1.14\times10^5$ |

These are quadratures of the defining integral. At $k=0.001$ Å$^{-1}$ the bare group factor is $6.794$, one less than $S$, and PBE0 gives $\frac14\times5.469\times10^5\times6.794=9.29\times10^5$ m/s. Each decade in $k$ adds $\frac14\frac{e^2}{4\hbar}\ln10=3.15\times10^5$ m/s. At $k=0.1$ Å$^{-1}$ the two $k^2$ terms added to the exact $S_{\rm SR}(0)$ give $0.8602-0.0072-\frac3{16}(0.01)=0.8511$ against $0.8513$. The terms left out are the $O(k^4)$ ones and the $k$ dependence of the Gaussian-small cutoff terms; I have not separated their shares of the gap of $0.0002$. The rigid shift $e^2\omega/\sqrt\pi$ is $1.69$ eV for full exchange, but with $\Lambda/\omega\approx5$ there is no real window $\omega\ll k<\Lambda$, so the program tests that limit with a smaller $\omega$.

### Your k-mesh

On an $N\times N$ mesh that contains K ($N$ a multiple of 3), the nearest points lie at $k_N=4\pi/(\sqrt3aN)$, the length of a reciprocal vector over $N$. If the bare interaction is truncated at a radius proportional to $N$, the mesh spacing, $k_N$ and the inverse truncation radius all scale as $1/N$. The region $q\sim k_N$ then looks the same at every large $N$ and gives a fixed constant, while each doubling inserts one more octave between $k_N$ and $1/a$, worth $\frac{e^2}{4\hbar}\ln2=3.79\times10^5$ m/s, or $9.5\times10^4$ m/s for PBE0. The finite difference has no limit because the slope it approximates is infinite in this model. For the screened kernel the extra octaves at $q\ll\omega$ carry weight $W\propto q$ and the sequence converges.

A honeycomb model with no cone and no $\Lambda$ shows this. Take $H_{AB}=-tf(\mathbf k)$, $f=\sum_je^{i\mathbf k\cdot\boldsymbol\delta_j}$ over the three bonds, so that $P_{AB}=f/2|f|$, set to zero at K and K′ where the degenerate pair is half filled. Its mesh average $P(\mathbf r)=N^{-2}\sum_{\mathbf k}P_{AB}e^{-i\mathbf k\cdot\mathbf r}$ gives $\Sigma_{AB}(\mathbf k)=-\sum_{\mathbf r}v(r)P(\mathbf r)e^{i\mathbf k\cdot\mathbf r}$ over A–B separations with $r<Na/2$, both valleys included. The first-order shift of the upper band, $-\mathrm{Re}[\Sigma_{AB}f^*]/|f|$, is averaged over the six neighbours of K and divided by $e^2k/4$. With the rough lattice constant $a=2.5$ Å ($\omega a=0.520$):

| $N$ | $k_N$ (Å$^{-1}$) | $S_{\rm bare}$ | $S_{\rm SR}$ |
|---|---|---|---|
| 12 | 0.2418 | 2.749 | 1.3052 |
| 24 | 0.1209 | 3.444 | 1.3403 |
| 48 | 0.0605 | 4.138 | 1.3490 |
| 96 | 0.0302 | 4.832 | 1.3512 |
| 192 | 0.0151 | 5.525 | 1.3517 |
| 384 | 0.0076 | 6.218 | 1.3518 |

The last bare step is $0.6932$ against $\ln2=0.6931$, and the steps are close to that already from $N=12$. The quarter-weighted bare correction climbs from $3.8\times10^5$ to $8.5\times10^5$ m/s across the table. The screened one goes from $1.785\times10^5$ to $1.848\times10^5$ m/s, with a last step of $0.00013$ in $S$. Relative to the $N=384$ value, $S_{\rm SR}$ is low by about 3% at $N=12$ and 0.9% at $N=24$. Most of that is the curvature term: at $N=24$, $k^2/32\omega^2=0.1209^2/(32\times0.2079^2)=0.0106$ against a shortfall of $1.3518-1.3403=0.0115$. I have not separated the remainder into band curvature and mesh error.

The lattice saturates at $1.35$, not at the $0.86$ of the cone, which is the surviving ultraviolet logarithm at work. On a $768\times768$ mesh, several points away from K, $S_{\rm bare}=5.1609$ at $ka=0.0567$ and $4.4676$ at $ka=0.1134$, again $\ln2$ apart. Inverting $S=\ln(4\Lambda/k)-\frac12$ at the first point gives an equivalent cutoff $\Lambda a=4.07$, or $1.63$ Å$^{-1}$. The cone formula then predicts $\ln(4.072/0.5197)+0.2886-1=1.347$ for the screened lattice, 0.3% below the computed $1.352$. That the residue comes from band curvature at $q\sim\omega$ is a conjecture. The equivalent cutoff belongs to point charges on a nearest-neighbour model, so neither $1.18\times10^5$ nor $1.85\times10^5$ m/s is a prediction for HSE06 graphene. What the cone and this lattice share is the coefficient $e^2/4\hbar$ and the function $S_{\rm LR}(k/\omega)$, which the program tests on the lattice at $\omega a=0.15$ to within $0.01$.

For your calculation, take the slope from half the gap between the two bands: a single band also carries the common shift $\Sigma_0$, whose $k^2$ variation adds a term linear in $k_N$ to the finite difference. The HSE06 half-gap slope can be extrapolated in $k_N^2$ once $k_N\ll\omega$. For PBE0 there is no converged slope at K to extrapolate to in the gapless, undoped solution; fit $\delta v_{\rm ph}$ against $\ln k$, compare the coefficient with $-\frac14\frac{e^2}{4\hbar}$, and quote velocities at a stated $k$. The numerical check below compares the series, constants and limits with direct quadrature and with the lattice sum.

## Numerical output

Only the program's output is given here, without the listing.

```
e^2/(4 hbar) = 5.4692e+05 m/s = 3.5999 eV A
cutoff Lam = 1.00 1/A, exchange fraction = 0.25
omega = 0.11 1/bohr = 0.20787 1/A, X = Lam/2omega = 2.4054
ln(Lam/omega) = 1.57084, gamma/2 = 0.28861
int_eps J1/x^2 + ln(eps)/2 = 0.30797
bare constant S - ln(Lam/k) at k=1e-3 Lam: 0.88629
S_SR(0) exact = 0.86017, asymptotic = 0.85945, erfc(X) = 6.70e-04
saturated dv: full SR = 4.7045e+05 m/s, HSE06 = 1.1761e+05 m/s
bare gain per decade of k: full 1.2593e+06, PBE0 3.1483e+05 m/s
bare gain per mesh doubling: full 3.7910e+05, PBE0 9.4775e+04 m/s
large-k LR shift e^2 omega/sqrt(pi) = 1.6888 eV
k = 0.001 1/A: phase S bare 7.7940, SR 0.8602, LR 6.9339
   group factor bare 6.7940, SR 0.8602; k^2/32omega^2 = 7.23e-07
   group dv full bare 3.716e+06, PBE0 9.290e+05, HSE06 1.176e+05 m/s
k = 0.010 1/A: phase S bare 5.4914, SR 0.8601, LR 4.6314
   group factor bare 4.4914, SR 0.8599; k^2/32omega^2 = 7.23e-05
   group dv full bare 2.456e+06, PBE0 6.141e+05, HSE06 1.176e+05 m/s
k = 0.100 1/A: phase S bare 3.1870, SR 0.8513, LR 2.3357
   group factor bare 2.1832, SR 0.8335; k^2/32omega^2 = 7.23e-03
   group dv full bare 1.194e+06, PBE0 2.985e+05, HSE06 1.140e+05 m/s
lattice: a = 2.5 A (rough), omega a = 0.5197
N=768 bare: S(ka=0.0567) = 5.1609, S(ka=0.1134) = 4.4676
   difference 0.6932, ln 2 = 0.6931
lattice-equivalent cutoff: Lam a = 4.072, Lam = 1.629 1/A
N= 12 k=0.2418 1/A: S bare 2.7485, SR 1.3052; 1/4 dv 3.758e+05, 1.785e+05 m/s
N= 24 k=0.1209 1/A: S bare 3.4443, SR 1.3403; 1/4 dv 4.709e+05, 1.833e+05 m/s
N= 48 k=0.0605 1/A: S bare 4.1381, SR 1.3490; 1/4 dv 5.658e+05, 1.845e+05 m/s
N= 96 k=0.0302 1/A: S bare 4.8315, SR 1.3512; 1/4 dv 6.606e+05, 1.847e+05 m/s
N=192 k=0.0151 1/A: S bare 5.5247, SR 1.3517; 1/4 dv 7.554e+05, 1.848e+05 m/s
N=384 k=0.0076 1/A: S bare 6.2179, SR 1.3518; 1/4 dv 8.502e+05, 1.848e+05 m/s
step 192->384: bare 0.6932, SR 0.00013
cone prediction of lattice S_SR(0) = 1.3474, lattice = 1.3518
finished without a failed check
```
